\section*{Scalar relativity and the ionization and polarizability trends of caesium and francium}

\section*{Question}

Caesium ($Z=55$) and francium ($Z=87$) are free atoms with filled shells and one outer $s$ electron, $6s$ and $7s$. Their ionization energies are quoted as 3.89 eV and 4.07 eV. Parts (a) to (f) ask how much of this order, and of the order of the static dipole polarizabilities, comes from scalar relativity.

Atomic units are used in the algebra: $\hbar=m_e=e=4\pi\epsilon_0=1$, with $c$ the speed of light and $\mathbf p=-i\nabla$. Orbital energies exclude the rest energy. The nucleus is a fixed point charge. Electron interaction is treated in the local spin-density approximation (LSDA), with Slater exchange and Perdew--Wang correlation. The outer electron is given spin up. Filled shells and an $s$ orbital make each spin density spherical. Numerical solutions of the equations are supplied where a part needs them; ``NR'' means non-relativistic and ``SR'' scalar-relativistic.

\section*{(a) The scalar-relativistic equation}

\textbf{Question.} Separate the spin-orbit term from the Dirac equation in a spherical potential $V(r)$. What has been lost for an $s$ state, and what remains as $c\to\infty$?

\textbf{Answer.} The upper and lower components obey
\begin{align}
V\psi_L+c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_S&=E\psi_L,\\
c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_L+(V-2c^2)\psi_S&=E\psi_S .
\end{align}
Write $\psi_L=\chi$ and $\psi_S=\boldsymbol\sigma\cdot\mathbf p\,\phi/(2c)$. Since $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2=2T$, the first line becomes $V\chi+T\phi=E\chi$. Multiply the second from the left by $\boldsymbol\sigma\cdot\mathbf p/(2c)$:
\begin{equation}
T\chi+\frac{(\boldsymbol\sigma\cdot\mathbf p)V(\boldsymbol\sigma\cdot\mathbf p)}{4c^2}\phi-T\phi=\frac{E}{2c^2}T\phi .
\end{equation}
To expose the spin, use $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ and $p_iV=Vp_i-i(\partial_iV)$. The part $Vp_ip_j$ is symmetric in $i,j$ and cancels against $\epsilon_{ijk}$, leaving
\begin{equation}
(\boldsymbol\sigma\cdot\mathbf p)V(\boldsymbol\sigma\cdot\mathbf p)
=\mathbf p\cdot V\mathbf p+\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)
=\mathbf p\cdot V\mathbf p+\frac{V'}{r}\,\boldsymbol\sigma\cdot\mathbf L .
\end{equation}
Dropping the last term gives the scalar-relativistic pair
\begin{align}
V\chi+T\phi&=E\chi,\label{eq:one}\\
T\chi+\Big[\frac{\mathbf p\cdot V\mathbf p}{4c^2}-T\Big]\phi&=\frac{E}{2c^2}T\phi .\label{eq:two}
\end{align}
The norm is $\langle\chi|\chi\rangle+\langle\phi|T|\phi\rangle/(2c^2)=1$, and the density is $|\chi|^2+|\nabla\phi|^2/(4c^2)$.

For an $s$ state $\mathbf L\phi=0$, so nothing was lost in the given potential. In a many-electron atom the omission still acts indirectly, because the other shells help to make $V$. As $c\to\infty$, Eq.~\eqref{eq:two} becomes $T(\chi-\phi)=0$. A bound solution then has $\phi=\chi$, and Eq.~\eqref{eq:one} is the Schr\"odinger equation.

For numerical work set $\chi=(u/r)Y_{lm}$ and $\phi=(g/r)Y_{lm}$. Averaged over a filled shell, $|\nabla\phi|^2$ has a radial part and an angular part $l(l+1)/r^2$. The radial density per electron is therefore
\begin{equation}
D=u^2+\frac1{4c^2}\Big[\Big(g'-\frac gr\Big)^2+\frac{l(l+1)}{r^2}g^2\Big].
\end{equation}
For one electron at $Z=87$, the numerical $1s$ level and the Sommerfeld formula both give $-116191.3$ eV.

\section*{(b) The direct effect}

\textbf{Question.} Find the leading energy shift in a fixed potential. Explain its usual sign for an $s$ electron and check it for a hydrogen-like $1s$ state.

\textbf{Answer.} At zeroth order the pair is $(\chi,\chi)$, with $\chi$ the normalized Schr\"odinger orbital. The terms of order $1/c^2$ are $\mathbf p\cdot V\mathbf p/(4c^2)$ in the operator and $T/(2c^2)$ in the norm. First-order perturbation theory with a changed norm subtracts $E$ times the norm change:
\begin{align}
\delta E&=\frac{1}{4c^2}\langle\chi|\mathbf p\cdot V\mathbf p|\chi\rangle-\frac{E}{2c^2}\langle\chi|T|\chi\rangle\notag\\
&=\frac1{4c^2}\int (V-E)\,|\nabla\chi|^2\,d^3r ,
\end{align}
where $2\langle T\rangle=\int|\nabla\chi|^2d^3r$ was used. The integrand is negative where classical motion is allowed and positive outside. An $s$ orbital reaches the nucleus, where $V$ is deep and the gradient large, so the inner region favours a negative shift.

For $\chi\propto e^{-Zr}$ one has $|\nabla\chi|^2=Z^2|\chi|^2$, $\langle V\rangle=-Z^2$ and $E=-Z^2/2$. Thus
\begin{equation}
\delta E=\frac{Z^2}{4c^2}\Big(-Z^2+\frac{Z^2}{2}\Big)=-\frac{Z^4}{8c^2},
\end{equation}
which is the leading relativistic correction in the Dirac energy. The expansion needs $Z/c\ll1$ near the nucleus. That is poor for francium, so the numbers below use the full pair of equations.

\section*{(c) Ionization energy}

\textbf{Question.} Write the LSDA total energy in terms of orbital energies. Why is the ionization energy not minus the outer orbital energy?

\textbf{Answer.} Let $f_i$ be occupations, $\rho_\sigma(r)$ the radial spin densities, $\rho=\rho_\uparrow+\rho_\downarrow$, and $V_\sigma=-Z/r+v_H+v_{xc,\sigma}$. The sum $\sum_if_i\varepsilon_i$ counts the Hartree energy twice and contains $\int\rho_\sigma v_{xc,\sigma}$ in place of $E_{xc}$. Correcting both,
\begin{equation}
E_{\rm tot}=\sum_if_i\varepsilon_i-\frac12\int\rho\,v_H\,dr+E_{xc}-\sum_\sigma\int\rho_\sigma v_{xc,\sigma}\,dr .
\end{equation}
The ionization energy is $I=E_{\rm tot}({\rm ion})-E_{\rm tot}({\rm atom})$, each system being solved self-consistently.

Now let the outer occupation $f$ vary from 0 to 1. The energy is stationary under changes of the normalized orbitals, so their relaxation does not contribute to its first derivative. The explicit change is the orbital's kinetic energy plus its energy in $V_\uparrow$, which is $\varepsilon$. Hence (Janak's theorem)
\begin{equation}
\frac{dE_{\rm tot}}{df}=\varepsilon(f),\qquad I=-\int_0^1\varepsilon(f)\,df .
\label{eq:janak}
\end{equation}
The level moves as the orbital fills, so its value at $f=1$ is not the mean. For SR caesium $-\varepsilon(1)=2.39$ eV, while the integral gives 4.108 eV and the difference of total energies 4.107 eV. The two routes to $I$ agree; the orbital energy alone would be far off.

\section*{(d) The trend in the ionization energy}

\textbf{Question.} The total-energy differences are
\begin{center}
\begin{tabular}{lcc}
 & NR $I$ (eV) & SR $I$ (eV)\\
Cs & 3.95 & 4.11\\
Fr & 3.80 & 4.28
\end{tabular}
\end{center}
Replacing the non-relativistic operator by the scalar-relativistic one in the frozen NR potential moves the outer level by $-0.305$ eV in Cs and $-0.988$ eV in Fr. After self-consistency the total shifts are $-0.087$ and $-0.265$ eV. Interpret these data and compare them with the quoted energies.

\textbf{Answer.} From Cs to Fr the ionization energy changes by
\begin{align}
\text{NR:}\quad&3.80-3.95=-0.15\ \text{eV},\\
\text{SR:}\quad&4.28-4.11=+0.17\ \text{eV}.
\end{align}
Without relativity francium is easier to ionize; with scalar relativity it is harder. Relativity raises $I$ by 0.16 eV in Cs and by 0.48 eV in Fr. The difference, 0.32 eV, outweighs the non-relativistic fall of 0.15 eV.

The quoted energies rise by $4.07-3.89=0.18$ eV, close to the SR result. The separate values are less good: relative to the quoted ones they are too high by 0.22 eV in Cs and 0.21 eV in Fr. These errors nearly cancel in the difference. The SR calculation thus reproduces the order of the two atoms and the size of the difference, but not the two energies to the quoted digits. The cancellation is an observation for this pair, not a general property of LSDA.

The frozen-potential shifts measure the direct effect of part (b) to all orders in $1/c^2$; the first-order formula alone gives only $-0.27$ eV in Cs and $-0.67$ eV in Fr. It is negative in both atoms and about three times larger in Fr. The rest of each level shift is the indirect effect of the changed potential:
\begin{align}
\text{Cs:}\quad&-0.087-(-0.305)=+0.218\ \text{eV},\\
\text{Fr:}\quad&-0.265-(-0.988)=+0.723\ \text{eV}.
\end{align}
The split depends on which potential is frozen: in the self-consistent SR potential the direct shifts are $-0.28$ and $-0.79$ eV. With either choice the indirect effect is destabilizing and cancels 66 to 73\% of the direct effect. It includes the response of every shell, and of the outer electron's own density in LSDA, so these data do not assign it to the core alone. Nor need the total level shift equal minus the change in $I$: the shift is taken at $f=1$, whereas Eq.~\eqref{eq:janak} averages over $f$.

\section*{(e) Polarizability}

\textbf{Question.} A uniform field adds $Fz$ to the energy of each electron. Set up the self-consistent dipole response. For the outer electron alone, find an upper bound on the polarizability in terms of $\langle r^2\rangle$ and the first $s\to p$ gap $\Delta$.

\textbf{Answer.} The induced dipole is $-\int z\,\delta n\,d^3r=\alpha F$. Per unit field, write
\begin{equation}
\delta n_\sigma(\mathbf r)=\frac{3}{4\pi r^2}\,\delta\rho_\sigma(r)\cos\theta .
\end{equation}
Since $\int\cos^2\theta\,d\Omega=4\pi/3$, this choice gives $\alpha=-\int r\,\delta\rho\,dr$, with $\delta\rho=\sum_\sigma\delta\rho_\sigma$.

The perturbation couples $l$ to $l'=l\pm1$. Let $L=\max(l,l')$. The squared matrix element of $\cos\theta$ at fixed $m$ is $(L^2-m^2)/(4L^2-1)$. Summing over $m$, where the terms $m=\pm L$ vanish and may be included,
\begin{align}
\sum_{m=-L}^{L}\frac{L^2-m^2}{4L^2-1}
&=\frac{L^2(2L+1)-\tfrac13L(L+1)(2L+1)}{(2L-1)(2L+1)}\notag\\
&=\frac{L(2L-1)/3}{2L-1}=\frac L3 .
\end{align}
With $a$ an occupied and $b$ an empty radial orbital of spin $\sigma$, first-order perturbation theory gives
\begin{equation}
\delta\rho_\sigma(r)=2\sum_{ab}\frac L3\,
\frac{D_{ab}(r)\int D_{ab}(r')\,w_\sigma(r')\,dr'}{\varepsilon_a-\varepsilon_b}.
\label{eq:response}
\end{equation}
The factor 2 comes from the first-order change of both factors in the density. In the NR case $D_{ab}=u_au_b$. In the SR case the lower components add
\begin{equation}
\frac1{4c^2}\Big[\Big(g_a'-\frac{g_a}{r}\Big)\Big(g_b'-\frac{g_b}{r}\Big)+k\,\frac{g_ag_b}{r^2}\Big],
\end{equation}
with $k=\frac12[l(l+1)+l'(l'+1)-2]$. This follows from $2\nabla Y\cdot\nabla Y'=\nabla^2(YY')-Y\nabla^2Y'-Y'\nabla^2Y$ on the unit sphere, projected on $\cos\theta$, for which $\nabla^2\to-2$. The SR sum over $b$ includes the negative-energy solutions, which complete the basis.

The field acting on an electron includes the induced potentials:
\begin{equation}
w_\sigma(r)=r+\int\frac{r_<}{r_>^2}\,\delta\rho(r')\,dr'
+\sum_\tau\frac{\partial v_{xc,\sigma}}{\partial n_\tau}\frac{3\,\delta\rho_\tau}{4\pi r^2}.
\label{eq:field}
\end{equation}
The second term is the dipole part of the Coulomb potential, with $r_<$ and $r_>$ the smaller and larger of $r,r'$. Equations \eqref{eq:response} and \eqref{eq:field} are linear and are solved together for all occupied shells.

For the outer electron alone set $w=r$ and $L=1$:
\begin{equation}
\alpha_v=\frac23\sum_b\frac{R_b^2}{\varepsilon_b-\varepsilon_s},\qquad R_b=\int r\,D_{sb}\,dr .
\end{equation}
Negative-energy terms are negative, so omitting them can only raise the sum. Every remaining gap is at least $\Delta$. Bessel's inequality gives $\sum_bR_b^2\le\langle r^2\rangle$, because the empty $p$ states are orthonormal. Therefore
\begin{equation}
\alpha_v\le\frac{2\langle r^2\rangle}{3\Delta}.
\label{eq:bound}
\end{equation}
A compact orbital with a wide gap cannot be very polarizable. The bound concerns $\alpha_v$, not the full $\alpha$ with core response and induced field.

\textbf{Question.} A neutral atom in this field feels no net force. Use this to find a check on $\delta\rho$.

\textbf{Answer.} The field exerts a force $-F$ on each of the $N$ electrons. In a stationary state the nucleus must balance it with $+NF$; the internal Hartree and exchange-correlation forces sum to zero because their energies do not change when the whole density is translated. By reaction, the electrons pull the nucleus with $-NF$. Coulomb's law gives the same pull as $ZF\int(\delta\rho/r^2)\,dr$, so
\begin{equation}
-\int\frac{\delta\rho}{r^2}\,dr=\frac NZ=1\quad\text{for a neutral atom}.
\end{equation}
The computed values are 1.00000 for both NR atoms, 1.0003 for SR Cs and 1.005 for SR Fr. The SR deviations come from the finite basis near a point nucleus: a Gaussian basis gives 0.9997 for Fr with the same $\alpha$, and with a finite nucleus, where $Z/r^2$ is replaced by the slope of the nuclear potential, the value is 1.00000. The integral weights small $r$, while $\alpha$ weights large $r$, so 0.5\% is not an error estimate for $\alpha$.

\section*{(f) The trend in the polarizability}

\textbf{Question.} Interpret the following results and state what limits them.
\begin{center}
\begin{tabular}{lcccc}
 & $\langle r^2\rangle$ (\AA$^2$) & $\Delta$ (eV) & $\alpha_v$ (\AA$^3$) & $\alpha$ (\AA$^3$)\\
Cs NR & 10.22 & 1.349 & 71.0 & 62.3\\
Fr NR & 11.11 & 1.281 & 81.0 & 71.0\\
Cs SR & 9.54 & 1.501 & 59.0 & 52.8\\
Fr SR & 9.08 & 1.734 & 47.0 & 43.4
\end{tabular}
\end{center}

\textbf{Answer.} The ratio $\alpha({\rm Fr})/\alpha({\rm Cs})$ is 1.14 without relativity and 0.82 with it, so this trend reverses too. The SR polarizabilities are 52.8 \AA$^3$ (356 atomic units) for Cs and 43.4 \AA$^3$ (293 atomic units) for Fr. Scalar relativity lowers $\alpha$ by 15\% in Cs and by 39\% in Fr, relative to the NR values.

To evaluate Eq.~\eqref{eq:bound} in these units, restore $e^2/(4\pi\epsilon_0)=14.40$ eV\,\AA. For SR francium,
\begin{equation}
\frac{2\times14.40\times9.08}{3\times1.734}\ \text{\AA}^3=50.3\ \text{\AA}^3 .
\end{equation}
The actual $\alpha_v=47.0$ \AA$^3$ is 93\% of this limit; in the other three cases the fraction is 97 or 98\%. The bound is tight enough to show what drives the trend. Its SR ratio, Fr to Cs, factorizes as
\begin{equation}
\frac{9.08}{9.54}\times\frac{1.501}{1.734}=0.952\times0.866=0.82 .
\end{equation}
The smaller orbital accounts for a factor 0.95 and the wider gap for 0.87, so the gap matters more. In the NR case both factors exceed one: $1.087\times1.053=1.14$.

The full $\alpha$ is smaller than $\alpha_v$ although it includes the core. For SR Fr, adding the filled shells raises 47.0 to 52.1 \AA$^3$, and the induced field then lowers this to 43.4 \AA$^3$. In all four cases the induced field reduces the response by 16 to 18\%.

Spin-orbit coupling is the term dropped from the one-electron equation in part (a). The part of its effect on $\alpha_v$ that comes from level splitting alone can be estimated with one $p$ level and fixed radial functions. The levels $p_{1/2}$ and $p_{3/2}$ move by $-\zeta$ and $+\zeta/2$, where $\zeta$ is the spin-orbit constant, and take $1/3$ and $2/3$ of the strength from an $s$ state. The mean shift is zero, and the mean square shift is $\frac13\zeta^2+\frac23\frac{\zeta^2}{4}=\frac12\zeta^2$. Expanding $1/(\Delta+\delta)$ to second order in the shift $\delta$,
\begin{equation}
\Big\langle\frac1{\Delta+\delta}\Big\rangle\simeq\frac1\Delta\Big(1+\frac{\zeta^2}{2\Delta^2}\Big).
\end{equation}
In this model the correction is second order and raises $\alpha_v$. The estimate fails when $\zeta$ is comparable with $\Delta$, or when the two $p$ orbitals differ appreciably in shape. Francium is such a case. With $\zeta=0.175$ eV the model gives $+0.5\%$, while Dirac $p_{1/2}$ and $p_{3/2}$ states in the same potential raise $\alpha_v$ by 1.1\%; their squared radial integrals differ by 10\%. The sign does not carry over to the full $\alpha$. When all shells are split by $j$ and made self-consistent, each $j$ level being shared equally between the two spin potentials, $\alpha$ falls by 0.8\% in Fr and 0.1\% in Cs, and $I$ of Fr rises by 0.02 eV. Both reversals survive.

Also omitted are the Breit interaction, the finite nuclear size, relativistic corrections to the functional, and correlation beyond LSDA. A finite nucleus alone raises $\alpha$ of SR Fr from 43.4 to 43.5 \AA$^3$ and lowers its $I$ by 0.004 eV. The SR value of 356 atomic units for Cs lies about 11\% below the measured polarizability of about 401. The excess of about 0.2 eV in both ionization energies shows that the absolute values carry a model error larger than the 0.17 eV trend itself. The reversal is therefore a finding within one approximation. It requires the errors in the two atoms to differ by less than the trend, which the quoted energies confirm for the SR results but cannot test for the NR ones. The remaining checks, and values with more digits, are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
NR = non-relativistic, SR = scalar-relativistic; method LSDA
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Cs NR ionization energy: 3.947 eV
Cs NR valence s level: -2.299 eV
Cs NR valence <r>: 3.003 angstrom; <r^2>: 10.224 angstrom^2
Cs NR first s-p orbital gap: 1.349 eV
Cs NR valence-only alpha: 70.97, its upper bound: 72.74 angstrom^3
Cs NR alpha without induced field: 75.22 angstrom^3
Cs NR alpha with induced field: 62.34 angstrom^3 = 420.7 atomic units
Cs NR nuclear shielding (exact 1): 1.00000
Cs SR ionization energy: 4.107 eV
Cs SR valence s level: -2.386 eV
Cs SR valence <r>: 2.899 angstrom; <r^2>: 9.544 angstrom^2
Cs SR first s-p orbital gap: 1.501 eV
Cs SR valence-only alpha: 58.98, its upper bound: 61.03 angstrom^3
Cs SR alpha without induced field: 63.09 angstrom^3
Cs SR alpha with induced field: 52.76 angstrom^3 = 356.1 atomic units
Cs SR nuclear shielding (exact 1): 1.00027
Fr NR ionization energy: 3.802 eV
Fr NR valence s level: -2.221 eV
Fr NR valence <r>: 3.137 angstrom; <r^2>: 11.111 angstrom^2
Fr NR first s-p orbital gap: 1.281 eV
Fr NR valence-only alpha: 81.00, its upper bound: 83.24 angstrom^3
Fr NR alpha without induced field: 86.62 angstrom^3
Fr NR alpha with induced field: 70.99 angstrom^3 = 479.1 atomic units
Fr NR nuclear shielding (exact 1): 1.00000
Fr SR ionization energy: 4.281 eV
Fr SR valence s level: -2.485 eV
Fr SR valence <r>: 2.830 angstrom; <r^2>: 9.081 angstrom^2
Fr SR first s-p orbital gap: 1.734 eV
Fr SR valence-only alpha: 46.98, its upper bound: 50.27 angstrom^3
Fr SR alpha without induced field: 52.12 angstrom^3
Fr SR alpha with induced field: 43.36 angstrom^3 = 292.6 atomic units
Fr SR nuclear shielding (exact 1): 1.00546
Cs relativistic s-level shift: direct -0.305 eV, total -0.087 eV
Cs target I: 3.89 eV; SR minus target: +0.217 eV
Fr relativistic s-level shift: direct -0.988 eV, total -0.265 eV
Fr target I: 4.07 eV; SR minus target: +0.211 eV
NR change of I from Cs to Fr: -0.145 eV
NR ratio alpha(Fr)/alpha(Cs): 1.139
SR change of I from Cs to Fr: +0.174 eV
SR ratio alpha(Fr)/alpha(Cs): 0.822
target change of I from Cs to Fr: +0.18 eV
Cs SR I by occupation integral: 4.108 eV
Li I, radial code: 5.472 eV; Gaussian basis: 5.472 eV
hydrogen alpha (exact 4.5): 4.50000 atomic units
Z=87 one-electron 1s: -116191.3 eV; Sommerfeld: -116191.3 eV
Z=20 2p scalar shift: -4.250 eV; weighted Dirac mean: -4.264 eV
\end{verbatim}
